# Which slopes survive at a sputtered copper corner?

**Student:** I have a Cu overhang at the mouth of a trench, and a vertical beam of Cu⁺ resputters it. Its upper corner is square. I expect one flat facet at the angle of maximum yield. Why isn't that the answer?

**Lecturer:** Because that angle appears at one place, the wall. Let's fix the problem first. Copper lies at $x>0$ with a flat top at height zero. Its vertical face is at $x=0$ and continues downward without limit. The open trench is at $x<0$. The slope is $p=\partial_x h=\tan\theta$, where $\theta$ is the angle between the beam and the surface normal.

Let $J$ be the ion flux through a horizontal area, $n$ the atomic density of the film, and $v_0=J/n$. Each ion ejects $Y(p)$ atoms. There is no shadowing and no redeposition.

**Student:** But a Cu⁺ ion also stays in the film. You have left out deposition.

**Lecturer:** Let every ion stay. The laboratory height $z$ then obeys $\partial_t z=v_0[1-Y(p)]$. Define $h=z-v_0t$, the height in a frame rising at $v_0$:

$$\partial_t h=-v_0\,Y(p).$$

The shift is the same at every $x$, so slopes and horizontal positions are unchanged.

**Student:** Shouldn't there be a cosine for the tilted surface?

**Lecturer:** A horizontal width $dx$ receives $J\,dx$ ions per unit length along the trench, whatever the tilt. Dividing the removed volume by $dx$ gives a vertical rate, so no cosine remains.

## What the yield must satisfy

**Lecturer:** I take $Y$ to be smooth and non-negative, with these properties:

- $Y(0)=Y_0$ and $Y'(0)=0$.
- $Y$ rises strictly to its maximum $Y_m$ at $p_m$ and falls beyond it, with $Y'<0$.
- Between $0$ and $p_m$ there is one inflection $p_i$, with $Y''>0$ below it and $Y''<0$ above it, up to and including $p_m$.

Now define the chord slope from the flat state,

$$c(p)=\frac{Y(p)-Y_0}{p},\qquad c'(p)=\frac{G(p)}{p^2},\qquad G(p)=pY'(p)-Y(p)+Y_0 .$$

Here $G(0)=0$ and $G'=pY''$. So $G$ rises up to $p_i$ and then falls, reaching $G(p_m)=-(Y_m-Y_0)<0$. It has one zero $p_*$ between $p_i$ and $p_m$, where

$$Y'(p_*)=\frac{Y(p_*)-Y_0}{p_*}\equiv c_* .$$

**Student:** Could a chord to some point beyond $p_m$ be steeper?

**Lecturer:** No. Beyond $p_m$ the numerator of $c$ is smaller than $Y_m-Y_0$ and the denominator is larger than $p_m$, so $c(p)<c(p_m)<c_*$. Hence $Y(p)\le Y_0+c_*p$ for every $p\ge0$.

## First derivation: the Hopf formula

**Lecturer:** Replace the vertical face temporarily by a steep one of slope $P>p_m$. The initial height is then

$$h(x,0)=\min(0,Px)=\min_{0\le p\le P}px .$$

Each line $px-v_0tY(p)$ solves the evolution law. Hopf's theorem says that, for a continuous rate function and concave Lipschitz initial data, the lower envelope of these lines is the viscosity solution. That is the limit of the law with an added smoothing term $\nu\,\partial_x^2h$ as $\nu\to0^+$. Therefore

$$h(x,t)=\min_{0\le p\le P}\,[px-v_0tY(p)] .$$

**Student:** The initial corner has two slopes, $0$ and $P$. Where do you get the others?

**Lecturer:** From the corner point. Any smoothing makes the slope pass continuously from $P$ to $0$, through every value between them.

Now let $P\to\infty$. For $x<0$, the choice $p=P$ gives $h\le Px$, which tends to $-\infty$, so the trench side stays open. For $x\ge0$, a slope above $p_m$ has a term $px$ no smaller than $p_mx$ and a yield below $Y_m$. It loses to $p_m$, so the minimum doesn't depend on $P$:

$$\boxed{h(x,t)=\min_{p\ge0}\,[px-v_0tY(p)],\qquad x\ge0}$$

**Student:** That's compact, but I still can't see a profile.

**Lecturer:** Put $\xi=x/(v_0t)$ and minimise $\xi p-Y(p)$.

1. **If $\xi>c_*$:** for $p>0$ we have $Y(p)\le Y_0+c_*p<Y_0+\xi p$. The minimum is at $p=0$, the flat top.
2. **If $0<\xi<c_*$:** the slope $p_*$ gives $\xi p_*-Y(p_*)=-Y_0-(c_*-\xi)p_*$, which is below the flat value $-Y_0$. The minimum therefore lies at some $p>0$, where $Y'(p)=\xi$ and $Y''(p)\le0$. On $[p_i,p_m]$ the derivative $Y'$ decreases, so there is one such slope, and it lies between $p_*$ and $p_m$.
3. **If $\xi\to0^+$:** then $Y'(p)\to0$ and $p\to p_m$. The wall is met at the angle of maximum yield.

**Student:** And the concave hull?

**Lecturer:** If $p$ minimises $\xi p-Y$, the line of slope $\xi$ through $(p,Y(p))$ lies nowhere below the yield curve. So the point belongs to the upper concave hull. Slopes between $0$ and $p_*$ lie under the hull's straight piece and are skipped. The junction with the flat top sits at $\xi=c_*$, so it moves inward at

$$v_J=v_0\,\frac{Y(p_*)-Y_0}{p_*}.$$

## Second derivation: waves of slope

**Student:** You leaned on a theorem about envelopes. Can you get there without it?

**Lecturer:** Yes. Forget $h$ and follow the slope. Differentiate the smoothed law with respect to $x$:

$$\partial_tp+v_0\,\partial_xY(p)=\nu\,\partial_x^2p .$$

Away from thin layers, drop the right side as $\nu\to0^+$. The square corner has no length scale, so seek $p=p(\xi)$. Substitution gives

$$[Y'(p)-\xi]\,\frac{dp}{d\xi}=0 .$$

Each smooth piece is a constant slope or a fan with $Y'(p)=\xi$.

**Student:** Then I can join pieces wherever I like.

**Lecturer:** Each jump in slope needs an inner layer. Let the slope fall from $p_l$ on the left to $p_r$ on the right in a layer moving at $v_0\sigma$. With $\zeta=x-v_0\sigma t$, one integration gives

$$\nu\frac{dp}{d\zeta}=v_0\,[Y(p)-Y(p_r)-\sigma(p-p_r)] .$$

The left side vanishes at $p_l$, so $\sigma=[Y(p_l)-Y(p_r)]/(p_l-p_r)$. The slope falls through the layer, so $Y$ must lie below the chord between its ends.

**The wall.** It stays at $x=0$, so its layer has $\sigma=0$. With $p_w$ the slope at its right edge,

$$\nu\frac{dp}{dx}=v_0\,[Y(p)-Y(p_w)] .$$

This must be negative for every $p>p_w$, which requires $p_w\ge p_m$. A fan starting at the wall has $Y'(p_w)=\xi=0$. Since $Y'<0$ beyond $p_m$, we get $p_w=p_m$.

**The flat top.** Going right, $\xi$ grows, so $Y'$ grows and $p$ falls along the concave branch. Let the fan end at $p_J$, followed by a jump to $p=0$. The fan's edge is at $\xi=Y'(p_J)$, and the jump is at $\xi=[Y(p_J)-Y_0]/p_J$. They are the same place, so

$$Y'(p_J)=\frac{Y(p_J)-Y_0}{p_J},$$

and $p_J=p_*$. Because $c(p)$ increases up to $p_*$, the curve lies below this chord and the layer exists.

**Student:** You have slopes. Do they give the same height?

**Lecturer:** Integrate leftward from the junction $x_J=v_0tc_*$, where $h=-v_0tY_0$. Integration by parts with $x=v_0tY'(p)$ gives

$$\int_x^{x_J}p\,dx'=v_0t\,[Y(p)-Y_0]-px .$$

Subtracting this from $-v_0tY_0$ leaves $h=px-v_0tY(p)$, the value from the first route. At the wall it is $-v_0tY_m$.

## A model film

**Student:** Show me numbers, or I'll keep drawing a flat facet.

**Lecturer:** Take a model yield, with its form and parameters assumed:

$$Y=Y_0\frac{1+gs}{(1+s)^2},\qquad s=\frac{p^2}{b},$$

with $Y_0=$ 0.6, $g=$ 8 and $b=$ 6. Also assume $v_0=$ 0.5 nm/s, and bombard for 60 s.

The sign of $Y'$ is that of $g-2-gs$, so the maximum is at $s_m=(g-2)/g$. The sign of $Y''$ is that of

$$g-2+(10-8g)s+3gs^2 .$$

This upward parabola is positive at $s=0$ and negative at $s_m$, so there is one inflection between them, as required. The tangent condition reduces to

$$s^2-3(g-1)s+g-2=0,$$

whose smaller root is

$$s_*=\frac{3(g-1)-\sqrt{9(g-1)^2-4(g-2)}}{2}.$$

| Place on the profile | Slope $p$ | Angle $\theta$ (degrees) |
|---|---:|---:|
| At the wall | 2.12 | 64.8 |
| Halfway in $x$ to the junction | 1.70 | 59.5 |
| Just left of the junction | 1.32 | 52.8 |
| Flat top | 0 | 0 |

The junction moves inward at 0.226 nm/s and ends 13.6 nm from the wall.

**Student:** So the "facet" is curved, and steepest at the wall.

**Lecturer:** Yes. Back in the laboratory frame, the flat top has risen by 12.0 nm, while the copper at the wall has been cut to 11.1 nm below the original top. In this model $Y_0<1<Y_m$, so the top gains copper while the edge loses it.

## What each route assumes

**Student:** Both routes used smoothing. Are they really independent?

**Lecturer:** They share the physical model: a vertical beam, a yield set by local slope, no shadowing or redeposition, the stated shape of $Y$, and the limit of vanishing smoothing. The arguments differ:

- **The Hopf route** works with height. It assumes the theorem for concave Lipschitz data and reaches the vertical face as the limit of steep ones. It needs no guess about the arrangement of fans and jumps.
- **The slope-wave route** works with conservation of slope. It assumes a self-similar profile made of a wall layer, one fan and one jump, and takes this admissible construction to be the smoothing limit. It needs no envelope theorem.

**Student:** Then my flat facet fails twice. The slope at the wall is $p_m$, the slope at the junction is $p_*$, and the fan connects them.